# Exponential-Down Collision Kernels: Back Substitution, Symmetrisation and Negative Normalisation: a numerical check

```python
"""Exponential-down collision kernel on an energy grid.

Result under test: with equilibrium weights f_j and q = exp(-step/alpha),
the kernel P[i,j] (from j to i) = C_j q^(j-i) for i <= j, completed by
detailed balance and unit column sums, follows from the downward recursion
    B_j = q^2 B_(j+1) + (f_j - q f_(j+1))/S_j,   B_j = C_j f_j,
    S_j = 1 + q + ... + q^j.
C_j may be negative. The number of negative eigenvalues of P equals the
number of bins with f_j < q f_(j+1), and no eigenvalue exceeds one.
Energies are in eV; alpha is the decay energy of downward transfer.
"""
import numpy as np
from scipy import constants, integrate, linalg, optimize

K_B = constants.k / constants.e
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
MODES = 20
QUANTUM = 0.05
E_ZERO = 0.5 * MODES * QUANTUM
TEMP = 1500.0
ALPHA = 0.1
STEP = 0.01
E_MAX = 6.0


def grid(step):
    return step * np.arange(int(round(E_MAX / step)) + 1)


def equilibrium(energy, temp):
    log_f = (MODES - 1) * np.log(energy + E_ZERO) - energy / (K_B * temp)
    return np.exp(log_f - log_f.max())


def recursion(f, q):
    n = len(f)
    s = (1 - q ** (np.arange(n) + 1.0)) / (1 - q)
    b = np.zeros(n)
    b[-1] = f[-1] / s[-1]
    for j in range(n - 2, -1, -1):
        b[j] = q * q * b[j + 1] + (f[j] - q * f[j + 1]) / s[j]
    return b


def kernel_from_definition(f, q):
    """Solve the column-sum equations for C as a dense linear system."""
    n = len(f)
    idx = np.arange(n)
    decay = q ** np.abs(idx[:, None] - idx[None, :]).astype(float)
    system = np.triu(decay * f[None, :] / f[:, None], 1)
    system += np.diag(np.tril(decay).sum(axis=1))
    c = np.linalg.solve(system, np.ones(n))
    down = np.triu(decay * c[None, :])
    up = np.tril((decay * c[None, :]).T * f[:, None] / f[None, :], -1)
    return c, down + up


def symmetrised(p, f):
    root = np.sqrt(f)
    return p * root[None, :] / root[:, None]


# Random weights: spectrum, inertia and the sum-of-squares identity.
rng = np.random.default_rng(7)
for trial in range(60):
    size = 12
    f_r = np.exp(rng.uniform(-3, 3, size))
    q_r = rng.uniform(0.2, 0.9)
    c_r, p_r = kernel_from_definition(f_r, q_r)
    g_r = symmetrised(p_r, f_r)
    assert np.allclose(g_r, g_r.T, atol=1e-9)
    ev_r = np.linalg.eigvalsh(g_r)
    assert abs(ev_r[-1] - 1) < 1e-9
    assert np.sum(ev_r < 0) == np.sum(f_r[:-1] < q_r * f_r[1:])
    y = rng.normal(size=size)
    form = y @ (f_r * y) - y @ (p_r * f_r[None, :]) @ y
    squares = 0.0
    for m in range(1, size):
        w_low = q_r ** np.arange(m - 1, -1, -1.0)
        s_low = w_low.sum()
        gap_y = y[m] - w_low @ y[:m] / s_low
        squares += f_r[m] * q_r * s_low / (1 + q_r * s_low) * gap_y ** 2
    assert abs(form - squares) < 1e-9 * (1 + abs(squares))

# Constant state density: plateau value of C far from both ends.
q = np.exp(-STEP / ALPHA)
beta = 1 / (K_B * TEMP)
e_flat = STEP * np.arange(401)
c_flat, _ = kernel_from_definition(np.exp(-beta * e_flat), q)
ratio = np.exp(-beta * STEP)
plateau = (1 - q) * (1 - q * ratio) / (1 - q * q * ratio)
assert abs(c_flat[200] / plateau - 1) < 1e-6

# Main model.
energy = grid(STEP)
f = equilibrium(energy, TEMP)
b = recursion(f, q)
c = b / f
c_def, p = kernel_from_definition(f, q)
assert np.max(np.abs(c - c_def)) < 1e-9
assert np.max(np.abs(p.sum(axis=0) - 1)) < 1e-9
up_prob = np.tril(p, -1).sum(axis=0)
n_neg = int(np.sum(c < 0))
assert n_neg > 1 and np.all(c[:n_neg] < 0) and np.all(c[n_neg:] > 0)
n_viol = int(np.sum(f[:-1] < q * f[1:]))
j_mid = int(round(2.5 / STEP))
loss = energy[j_mid] - energy[:j_mid]
mean_down = loss @ p[:j_mid, j_mid] / p[:j_mid, j_mid].sum()
assert abs(mean_down * (1 - q) / STEP - 1) < 1e-6

# Spectrum with and without symmetrisation.
g = symmetrised(p, f)
assert np.max(np.abs(g - g.T)) < 1e-9
ev, vec = np.linalg.eigh(0.5 * (g + g.T))
ev_raw = np.linalg.eigvals(p)
assert np.max(np.abs(ev_raw.imag)) < 1e-7
assert np.max(np.abs(np.sort(ev_raw.real) - ev)) < 1e-7
assert abs(ev[-1] - 1) < 1e-9
assert int(np.sum(ev < 0)) == n_viol

# Short-time populations from one low bin; time counted in collisions.
j_start = int(round(0.2 / STEP))
t_coll = 0.05
root = np.sqrt(f)
pop = root * (vec @ (np.exp((ev - 1) * t_coll) * vec[j_start])) / root[j_start]
pop_exp = linalg.expm((p - np.eye(len(f))) * t_coll)[:, j_start]
assert np.max(np.abs(pop - pop_exp)) < 1e-8
assert abs(pop.sum() - 1) < 1e-8 and pop.min() < -1e-8

# Onset of negative C in the continuum, by quadrature.
e_local = (MODES - 1) / (beta + 1 / ALPHA) - E_ZERO


def continuum_b(e):
    def integrand(x):
        log_ratio = (MODES - 1) * np.log((x + E_ZERO) / (e + E_ZERO))
        weight = np.exp(log_ratio - (beta + 2 / ALPHA) * (x - e))
        growth = (MODES - 1) / (x + E_ZERO) - beta
        return weight * (1 / ALPHA - growth) / (ALPHA * (1 - np.exp(-x / ALPHA)))
    return integrate.quad(integrand, e, e + 2.5, limit=200)[0]


e_onset = optimize.brentq(continuum_b, 0.1, e_local)
onsets = []
for h in (0.02, 0.01, 0.005):
    e_h = grid(h)
    b_h = recursion(equilibrium(e_h, TEMP), np.exp(-h / ALPHA))
    onsets.append((h, e_h[b_h < 0].max()))
    assert abs(onsets[-1][1] - e_onset) < 2 * h

# Critical alpha for the first negative transition rate (bin 1).
alpha_local = 1 / ((MODES - 1) / E_ZERO - beta)


def first_rate(alpha, h):
    f_h = equilibrium(grid(h), TEMP)
    return recursion(f_h, np.exp(-h / alpha))[1] / f_h[1]


criticals = [(h, optimize.brentq(first_rate, 0.02, 0.2, args=(h,)))
             for h in (0.02, 0.01, 0.005, 0.001)]
values = [a for _, a in criticals]
assert all(x > y for x, y in zip(values, values[1:]))
assert values[-1] > alpha_local
for a in np.linspace(0.02, 0.2, 19):
    assert (first_rate(a, STEP) > 0) == (a < criticals[1][1])

# A smaller alpha satisfying the local condition everywhere.
alpha_safe = 0.03
assert alpha_safe < alpha_local
c_safe, p_safe = kernel_from_definition(f, np.exp(-STEP / alpha_safe))
g_safe = symmetrised(p_safe, f)
ev_safe = np.linalg.eigvalsh(0.5 * (g_safe + g_safe.T))
assert c_safe.min() > 0 and ev_safe[0] > 0

# Temperature dependence of the negative block.
temps = (300.0, 600.0, 1000.0, 1500.0, 2000.0)
counts = [int(np.sum(recursion(equilibrium(energy, t), q) < 0)) for t in temps]
assert all(x <= y for x, y in zip(counts, counts[1:]))

# Merge the negative block into one reservoir.
member = np.zeros((len(f), len(f) - n_neg + 1))
member[:n_neg, 0] = 1
member[np.arange(n_neg, len(f)), np.arange(1, len(f) - n_neg + 1)] = 1
f_m = member.T @ f
p_m = (member.T @ (p * f[None, :]) @ member) / f_m[None, :]
assert np.max(np.abs(p_m.sum(axis=0) - 1)) < 1e-9
off = p_m - np.diag(np.diag(p_m))
assert off.min() >= 0
g_m = symmetrised(p_m, f_m)
assert np.max(np.abs(g_m - g_m.T)) < 1e-9
ev_m = np.linalg.eigvalsh(0.5 * (g_m + g_m.T))
gap, gap_m = 1 - ev[-2], 1 - ev_m[-2]
assert gap > 0 and gap_m >= gap - 1e-11
pop_m = linalg.expm((p_m - np.eye(len(f_m))) * t_coll)[:, 0]
assert pop_m.min() > -1e-12

print(f"oscillators {MODES}, quantum {QUANTUM} eV, E_z {E_ZERO} eV")
print(f"T {TEMP:.0f} K, k_B T {K_B * TEMP:.5f} eV, beta {beta:.4f} 1/eV")
print(f"alpha {ALPHA} eV, step {STEP} eV, top {E_MAX} eV, bins {len(f)}")
print(f"q {q:.6f}, beta + 1/alpha {beta + 1 / ALPHA:.4f} 1/eV")
print(f"d ln rho/dE at E=0: {(MODES - 1) / E_ZERO:.4f} 1/eV")
print(f"mean loss of downward moves from 2.5 eV: {mean_down:.5f} eV")
print(f"flat-density plateau C: {plateau:.6f}, solved {c_flat[200]:.6f}")
print("E (eV), C, upward probability:")
for e in (0.0, 0.01, 0.1, 0.2, 0.4, 0.5, 1.0, 2.5, 6.0):
    k = int(round(e / STEP))
    print(f"  {e:.2f}  {c[k]: .6f}  {up_prob[k]:.6f}")
print(f"max difference of C, recursion - dense: {np.abs(c - c_def).max():.1e}")
print(f"bins with negative C: {n_neg}")
print(f"bins violating local condition: {n_viol}")
print(f"local crossing energy: {e_local:.5f} eV")
print(f"continuum onset: {e_onset:.5f} eV = {e_onset / HARTREE:.6f} hartree")
for h, e in onsets:
    print(f"  step {h} eV: highest negative bin {e:.3f} eV")
print(f"local ground-state limit on alpha: {alpha_local:.5f} eV")
for h, a in criticals:
    print(f"  step {h} eV: critical alpha {a:.5f} eV")
for t, count in zip(temps, counts):
    print(f"  T {t:.0f} K: negative bins {count}")
print(f"negative eigenvalues: {int(np.sum(ev < 0))}")
print(f"eigenvalues below -1: {int(np.sum(ev < -1))}")
print(f"lowest eigenvalue {ev[0]:.6f}, highest {ev[-1]:.9f}")
print(f"alpha {alpha_safe} eV: min C {c_safe.min():.6f}, min eig {ev_safe[0]:.6f}")
print(f"start {energy[j_start]:.2f} eV, time {t_coll} collisions:")
print(f"  lowest population {pop.min():.4e} at {energy[pop.argmin()]:.2f} eV")
print(f"  sum of populations {pop.sum():.9f}")
print(f"reservoir equilibrium fraction: {f_m[0] / f_m.sum():.4e}")
print(f"reservoir diagonal entry: {p_m[0, 0]:.6f}")
print(f"smallest off-diagonal entry after merging: {off[off > 0].min():.2e}")
print(f"relaxation gap per collision: full {gap:.8f}, merged {gap_m:.8f}")
print(f"increase of gap on merging: {gap_m - gap:.3e}")
print("finished without a failed check")
```

Printed output:

```
oscillators 20, quantum 0.05 eV, E_z 0.5 eV
T 1500 K, k_B T 0.12926 eV, beta 7.7363 1/eV
alpha 0.1 eV, step 0.01 eV, top 6.0 eV, bins 601
q 0.904837, beta + 1/alpha 17.7363 1/eV
d ln rho/dE at E=0: 38.0000 1/eV
mean loss of downward moves from 2.5 eV: 0.10508 eV
flat-density plateau C: 0.063852, solved 0.063852
E (eV), C, upward probability:
  0.00  -1.425592  2.425592
  0.01  -1.092041  3.080160
  0.10  -0.302881  3.123322
  0.20  -0.115569  2.065725
  0.40  -0.016466  1.170163
  0.50   0.001889  0.980271
  1.00   0.035718  0.624683
  2.50   0.053433  0.438503
  6.00   0.095163  0.000000
max difference of C, recursion - dense: 1.6e-14
bins with negative C: 49
bins violating local condition: 57
local crossing energy: 0.57125 eV
continuum onset: 0.48730 eV = 0.017908 hartree
  step 0.02 eV: highest negative bin 0.480 eV
  step 0.01 eV: highest negative bin 0.480 eV
  step 0.005 eV: highest negative bin 0.485 eV
local ground-state limit on alpha: 0.03304 eV
  step 0.02 eV: critical alpha 0.03730 eV
  step 0.01 eV: critical alpha 0.03600 eV
  step 0.005 eV: critical alpha 0.03522 eV
  step 0.001 eV: critical alpha 0.03430 eV
  T 300 K: negative bins 0
  T 600 K: negative bins 9
  T 1000 K: negative bins 30
  T 1500 K: negative bins 49
  T 2000 K: negative bins 62
negative eigenvalues: 57
eigenvalues below -1: 2
lowest eigenvalue -7.593891, highest 1.000000000
alpha 0.03 eV: min C 0.066837, min eig 0.006678
start 0.20 eV, time 0.05 collisions:
  lowest population -5.0545e-03 at 0.22 eV
  sum of populations 1.000000000
reservoir equilibrium fraction: 1.3604e-04
reservoir diagonal entry: -0.305913
smallest off-diagonal entry after merging: 1.09e-28
relaxation gap per collision: full 0.02286664, merged 0.02286664
increase of gap on merging: 5.096e-09
finished without a failed check
```
